# Counting degenerate defect levels with monotonic Green's-function eigenvalues: a program that tests the result

```python
"""
Result under test: for H = H0 + V with V = W v W^T (nonzero v only), the matrix
    M(E) = v^-1 - W^T (E - H0)^-1 W
has strictly increasing eigenvalues in a gap of H0, and the number of defect
levels in (a, b), with multiplicity, is n_neg(M(a)) - n_neg(M(b)).
H0: silicon-like sp3s* crystal plus a decoupled 3d shell at energy e_ref.
V : moves the shell to eps_d and couples it to ten neighbours of a tetrahedral
    interstitial site.  Energies in eV, positions in units of a quarter of the
    cubic lattice constant.  Host orbitals: s, px, py, pz, s*.
"""
import numpy as np
from scipy.optimize import brentq

# ---------------------------------------------------------------- parameters
LATTICE_NM = 0.543
E_S, E_P, E_X = -4.20, 1.72, 6.69
SS, SP, XP, PP_SIGMA, PP_PI = -2.08, 2.48, 2.33, 2.72, -0.72
SD, PD_SIGMA, PD_PI = -0.9, -0.8, 0.4       # d coupling at the bond length
ONSITE = np.diag([E_S, E_P, E_P, E_P, E_X])
CELL = np.array([[0, 2, 2], [2, 0, 2], [2, 2, 0]], float)
BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)
NEAR = -BONDS                                # sublattice B, seen from the impurity
SECOND = 2.0 * np.vstack([np.eye(3), -np.eye(3)])   # sublattice A
NEIGHBOURS = np.vstack([NEAR, SECOND])
SUBLATTICE = np.array([1] * 4 + [0] * 6)
MARGIN = 0.01                                # distance kept from the band edges

# d orbitals as traceless symmetric matrices: z2, x2-y2, xy, yz, zx
r3 = np.sqrt(3.0)
D_ORB = np.zeros((5, 3, 3))
D_ORB[0] = np.diag([-0.5, -0.5, 1.0])
D_ORB[1] = np.diag([r3 / 2, -r3 / 2, 0.0])
for row, (i, j) in enumerate([(0, 1), (1, 2), (2, 0)]):
    D_ORB[2 + row, i, j] = D_ORB[2 + row, j, i] = r3 / 2


def host_hop(delta):
    """Two-centre block between an atom at 0 and an atom at delta."""
    n = delta / np.linalg.norm(delta)
    h = np.zeros((5, 5))
    h[0, 0] = SS
    h[0, 1:4], h[1:4, 0] = SP * n, -SP * n
    h[4, 1:4], h[1:4, 4] = XP * n, -XP * n
    h[1:4, 1:4] = (PP_SIGMA - PP_PI) * np.outer(n, n) + PP_PI * np.eye(3)
    return h


def d_hop(delta):
    """Block between the five d orbitals at 0 and the host atom at delta."""
    dist = np.linalg.norm(delta)
    n = delta / dist
    scale = (r3 / dist) ** 3.5
    t = np.zeros((5, 5))
    for m in range(5):
        dn = D_ORB[m] @ n
        f = n @ dn
        t[m, 0] = SD * f
        t[m, 1:4] = -(PD_SIGMA * f * n + PD_PI * 2 / r3 * (dn - f * n))
    return scale * t


T_D = np.hstack([d_hop(p) for p in NEIGHBOURS])      # 5 x 50


def bloch(k):
    """Energies and eigenvectors for an array of wave vectors."""
    h = np.zeros((len(k), 10, 10), complex)
    h[:, :5, :5] = ONSITE
    h[:, 5:, 5:] = ONSITE
    off = sum(np.exp(1j * k @ b)[:, None, None] * host_hop(b) for b in BONDS)
    h[:, :5, 5:] = off
    h[:, 5:, :5] = off.conj().transpose(0, 2, 1)
    return np.linalg.eigh(h)


def host_states(n):
    """Energies and amplitudes on the neighbour orbitals for an n^3 mesh."""
    g = np.array(np.meshgrid(*[np.arange(n)] * 3, indexing="ij")).reshape(3, -1).T
    k = 2 * np.pi * g / n @ np.linalg.inv(CELL).T
    e, c = bloch(k)
    phase = np.exp(1j * k @ NEIGHBOURS.T)
    amp = np.empty((len(k), 10, 10, 5), complex)     # k, band, neighbour, orbital
    for q in range(10):
        s = 5 * SUBLATTICE[q]
        amp[:, :, q, :] = phase[:, q, None, None] * c[:, s:s + 5, :].transpose(0, 2, 1)
    return e.ravel(), amp.reshape(-1, 50) / np.sqrt(len(k))


def potential(eps_d, e_ref, scale=1.0, near_shift=0.0, split=0.0):
    """Defect potential on 5 d orbitals and 50 neighbour orbitals."""
    v = np.zeros((55, 55))
    v[:5, :5] = np.diag(eps_d - e_ref + split * np.array([0.5, -0.5, 0, 0, 0]))
    v[:5, 5:] = scale * T_D
    v[5:, :5] = scale * T_D.T
    v[range(5, 25), range(5, 25)] += near_shift
    return v


def projected(host, columns):
    """Function E -> columns^T G_host(E) columns (real by time reversal)."""
    e, amp = host
    a = amp @ columns
    x = np.vstack([a.real, a.imag])
    xt = np.ascontiguousarray(x.T)
    e2 = np.concatenate([e, e])
    return lambda energy: (xt / (energy - e2)) @ x


class DefectMatrix:
    def __init__(self, host, v_full, e_ref):
        v, w = np.linalg.eigh(v_full)
        keep = abs(v) > 1e-9
        self.v, self.w, self.e_ref = v[keep], w[:, keep], e_ref
        self.wd = self.w[:5]
        self.green = projected(host, self.w[5:])

    def __call__(self, energy):
        return (np.diag(1 / self.v) - self.wd.T @ self.wd / (energy - self.e_ref)
                - self.green(energy))

    def eig(self, energy):
        return np.linalg.eigvalsh(self(energy))

    def negatives(self, energy):
        return int(np.sum(self.eig(energy) < 0))

    def levels(self, a, b):
        ma, mb = self.eig(a), self.eig(b)
        return np.array([brentq(lambda x: self.eig(x)[j], a, b, xtol=1e-12)
                         for j in range(len(ma)) if ma[j] < 0 < mb[j]])[::-1]

    def d_weight(self, energy, h=1e-4):
        val, vec = np.linalg.eigh(self(energy))
        c = vec[:, np.argmin(abs(val))]
        norm = c @ (self(energy + h) - self(energy - h)) @ c / (2 * h)
        return np.sum((self.wd @ c) ** 2) / (energy - self.e_ref) ** 2 / norm


def group(roots, tol=1e-6):
    out = []
    for x in np.sort(roots):
        if out and x - out[-1][0] < tol:
            out[-1][1] += 1
        else:
            out.append([x, 1])
    return out


# ------------------------------------------------ explicit periodic crystal
SIZE = 4


def atom_index(pos):
    sub = int(round(pos[0])) % 2
    cell = np.rint((pos - sub) @ np.linalg.inv(CELL)).astype(int) % SIZE
    return 2 * ((cell[0] * SIZE + cell[1]) * SIZE + cell[2]) + sub


def crystal():
    n_atom = 2 * SIZE ** 3
    h = np.zeros((5 * n_atom + 5,) * 2)
    for q in range(n_atom):
        h[5 * q:5 * q + 5, 5 * q:5 * q + 5] = ONSITE
    for c in np.ndindex(SIZE, SIZE, SIZE):
        pos = np.array(c) @ CELL
        i = 5 * atom_index(pos)
        for b in BONDS:
            j = 5 * atom_index(pos + b)
            h[i:i + 5, j:j + 5] += host_hop(b)
            h[j:j + 5, i:i + 5] += host_hop(b).T
    site = np.array([2.0, 2.0, 2.0])
    idx = list(range(5 * n_atom, 5 * n_atom + 5))
    for p in NEIGHBOURS:
        q = 5 * atom_index(site + p)
        idx += list(range(q, q + 5))
    return h, np.array(idx)


def direct(v_full, e_ref, a, b):
    """Energies and d weights in (a, b) by full diagonalization."""
    h = H_CRYSTAL.copy()
    h[IDX[:5], IDX[:5]] = e_ref
    h[np.ix_(IDX, IDX)] += v_full
    e, c = np.linalg.eigh(h)
    inside = (e > a) & (e < b)
    return e[inside], np.sum(c[IDX[:5]][:, inside] ** 2, axis=0)


H_CRYSTAL, IDX = crystal()

# ---------------------------------------------------------------- band edges
line = np.zeros((2001, 3))
line[:, 2] = np.linspace(0, np.pi / 2, 2001)
e_line = bloch(line)[0]
EV, EC = e_line[:, 3].max(), e_line[:, 4].min()
LO, HI = EV + MARGIN, EC - MARGIN
hosts = {n: host_states(n) for n in (4, 8, 12, 16, 20)}
for e, _ in hosts.values():
    assert not np.any((e > EV + 1e-6) & (e < EC - 1e-4))   # no host state in gap

# ---------------------------------------------------------------- main case
main = hosts[16]
E_REF = EV - 5.0
self_energy = projected(main, T_D.T)
mid = 0.5 * (EV + EC)
eps_rel = round(mid - EV - np.trace(self_energy(mid)) / 5, 1)
EPS = EV + eps_rel
M = DefectMatrix(main, potential(EPS, E_REF), E_REF)
roots = M.levels(LO, HI)
found = group(roots)
n_lo, n_hi = M.negatives(LO), M.negatives(HI)
assert n_lo - n_hi == len(roots) == 5
assert sorted(m for _, m in found) == [2, 3]
E_e = [x for x, m in found if m == 2][0]
E_t = [x for x, m in found if m == 3][0]
for x, m in found:       # elimination of the host gives the same multiplicity
    s = np.linalg.eigvalsh((x - EPS) * np.eye(5) - self_energy(x))
    assert np.sum(abs(s) < 1e-8) == m

# independence of the arbitrary reference energy
other = DefectMatrix(main, potential(EPS, EV + 9.0), EV + 9.0).levels(LO, HI)
ref_change = np.max(abs(np.sort(other) - np.sort(roots)))
assert ref_change < 1e-8

# monotonic eigenvalues and the failure of determinant signs
scan = np.linspace(LO, HI, 241)
mats = [M(x) for x in scan]
eigs = np.array([np.linalg.eigvalsh(m) for m in mats])
assert np.all(np.diff(eigs, axis=0) > 0)
signs = np.array([np.linalg.slogdet(m)[0] for m in mats])
sign_changes = int(np.sum(signs[1:] != signs[:-1]))
assert sign_changes == sum(m % 2 for _, m in found) == 1

# ------------------------------------------- against direct diagonalization
small = hosts[SIZE]
worst, compared, weight_error = 0.0, 0, 0.0
cases = [dict(eps_d=EPS + s) for s in (-1.0, -0.3, 0.0, 0.3, 1.0)]
cases += [dict(eps_d=EPS, near_shift=u) for u in (-0.2, 3.0)]
ranks = []
for case in cases:
    v_full = potential(e_ref=E_REF, **case)
    m_small = DefectMatrix(small, v_full, E_REF)
    ranks.append(len(m_small.v))
    got = np.sort(m_small.levels(LO, HI))
    want, w_want = direct(v_full, E_REF, LO, HI)
    assert len(got) == len(want)
    for x in np.linspace(LO, HI, 8)[1:]:
        assert m_small.negatives(LO) - m_small.negatives(x) == np.sum(want < x)
    if len(want):
        worst = max(worst, np.max(abs(got - want)))
        compared += len(want)
        for x, w in zip(got, w_want):
            weight_error = max(weight_error, abs(m_small.d_weight(x) - w))
assert compared >= 5 and worst < 1e-8 and weight_error < 1e-4

# determinant factorization on the full 55 orbitals
m_small = DefectMatrix(small, potential(EPS, E_REF), E_REF)
g_full = np.zeros((55, 55))
g_full[:5, :5] = np.eye(5) / (mid - E_REF)
g_full[5:, 5:] = projected(small, np.eye(50))(mid)
det_full = np.linalg.det(np.eye(55) - potential(EPS, E_REF) @ g_full)
det_red = np.prod(m_small.v) * np.linalg.det(m_small(mid))
assert abs(det_full / det_red - 1) < 1e-7

# ------------------------------------------------ weights and split doublet
w_e, w_t = M.d_weight(E_e), M.d_weight(E_t)
step = 1e-3
shifted = [group(DefectMatrix(main, potential(EPS + s, E_REF), E_REF).levels(LO, HI))
           for s in (-step, step)]
for mult, w in ((2, w_e), (3, w_t)):
    ends = [[x for x, m in g if m == mult][0] for g in shifted]
    assert abs((ends[1] - ends[0]) / (2 * step) - w) < 1e-4
SPLIT, HALF = 1e-3, 5e-3
M_split = DefectMatrix(main, potential(EPS, E_REF, split=SPLIT), E_REF)
a, b = E_e - HALF, E_e + HALF
pair = np.sort(M_split.levels(a, b))
pair_count = M_split.negatives(a) - M_split.negatives(b)
det_ends = [int(np.linalg.slogdet(M_split(x))[0]) for x in (a, b)]
assert pair_count == len(pair) == 2 and det_ends[0] == det_ends[1]
assert abs((pair[1] - pair[0]) / (w_e * SPLIT) - 1) < 0.01

# ---------------------------------------------------------- mesh convergence
mesh = {}
for n in (8, 12, 16, 20):
    g = group(DefectMatrix(hosts[n], potential(EPS, E_REF), E_REF).levels(LO, HI))
    assert sorted(m for _, m in g) == [2, 3]
    mesh[n] = [[x for x, m in g if m == mult][0] for mult in (2, 3)]
last_shift = np.max(abs(np.array(mesh[20]) - mesh[16]))
assert last_shift < 2e-3

# ---------------------------------------------------------- neglected effects
J_D, U_D, ZETA, GAP_T = 0.8, 3.0, 0.05, 0.05         # rough typical values, eV
exchange = J_D * 2 * w_e                             # two unpaired e electrons
spin_levels = [group(DefectMatrix(main, potential(EPS + s * exchange / 2, E_REF),
                                  E_REF).levels(LO, HI)) for s in (-1, 1)]
eps3 = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    eps3[i, j, k], eps3[i, k, j] = 1, -1
ang = np.array([[[np.trace(D_ORB[p] @ (-1j * eps3[k] @ D_ORB[q]
                 - D_ORB[q] @ (-1j * eps3[k]))) / 1.5 for q in range(5)]
                 for p in range(5)] for k in range(3)])
assert np.allclose(sum(x @ x for x in ang), 6 * np.eye(5))   # l(l+1) for l = 2
spin = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
so = np.linalg.eigvalsh(sum(np.kron(x[2:, 2:], s) for x, s in zip(ang, spin)))
so_split = ZETA * w_t * (so[-1] - so[0])
base12 = np.sort(DefectMatrix(hosts[12], potential(EPS, E_REF), E_REF).levels(LO, HI))


def largest_change(**change):
    new = DefectMatrix(hosts[12], potential(EPS, E_REF, **change), E_REF).levels(LO, HI)
    assert len(new) == len(base12)
    return np.max(abs(np.sort(new) - base12))


relax = largest_change(scale=1.02 ** -3.5)
central = largest_change(near_shift=-0.2)

# -------------------------------------------------------------------- output
print("Energies below are measured from the valence band edge")
print(f"lattice constant {LATTICE_NM:.3f} nm, bond {LATTICE_NM*r3/4:.3f} nm, "
      f"second neighbour {LATTICE_NM/2:.3f} nm")
print(f"host on-site s, p, s*: {E_S}, {E_P}, {E_X} eV (absolute model scale)")
print(f"host ss, sp, s*p, pp sigma, pp pi: {SS}, {SP}, {XP}, {PP_SIGMA}, {PP_PI} eV")
print(f"d coupling sd, pd sigma, pd pi at bond length: {SD}, {PD_SIGMA}, {PD_PI} eV")
print(f"d coupling factor at second neighbours: {(r3/2)**3.5:.3f}")
print(f"valence edge on model scale: {EV:.4f} eV; gap: {EC-EV:.4f} eV")
print(f"search window: {LO-EV:.3f} to {HI-EV:.4f} eV")
print(f"d energy eps_d: {eps_rel:.1f} eV; reference e_ref: {E_REF-EV:.1f} eV")
print(f"rank of V: {len(M.v)} in a space of 55 orbitals")
print(f"negative eigenvalues of M at lower, upper end: {n_lo}, {n_hi}")
print(f"levels counted with multiplicity: {n_lo-n_hi}")
for x in (LO, mid, HI):
    print(f"eigenvalues of M at {x-EV:.3f} eV (1/eV): "
          + " ".join(f"{y:.3f}" for y in M.eig(x)))
print(f"e doublet: {E_e-EV:.4f} eV, d weight {w_e:.3f}")
print(f"t2 triplet: {E_t-EV:.4f} eV, d weight {w_t:.3f}")
print(f"determinant sign changes on {len(scan)} points, step "
      f"{1e3*(scan[1]-scan[0]):.2f} meV: {sign_changes}")
print(f"change of levels when e_ref moves to +9 eV: {ref_change:.1e} eV")
print(f"direct diagonalization: {2*SIZE**3} atoms, {len(H_CRYSTAL)} orbitals, "
      f"{len(cases)} cases, {compared} levels")
print(f"ranks of V in these cases: {min(ranks)} to {max(ranks)}")
print(f"largest level difference: {worst:.1e} eV; d weight difference: {weight_error:.1e}")
print(f"tetragonal field {1e3*SPLIT:.1f} meV, bracket width {2e3*HALF:.1f} meV")
print(f"  determinant signs at ends: {det_ends[0]}, {det_ends[1]}; inertia count: {pair_count}")
print(f"  splitting found {1e3*(pair[1]-pair[0]):.4f} meV, weight times field "
      f"{1e3*w_e*SPLIT:.4f} meV")
for n, (x, y) in mesh.items():
    print(f"mesh {n}^3, defect spacing {n*LATTICE_NM/np.sqrt(2):.2f} nm: "
          f"e {x-EV:.5f} eV, t2 {y-EV:.5f} eV")
print(f"largest shift from mesh 16 to 20: {1e3*last_shift:.4f} meV")
print(f"rough inputs: exchange {J_D}, Coulomb {U_D}, spin-orbit {ZETA}, "
      f"gap narrowing to 300 K {GAP_T} eV")
print(f"exchange splitting of eps_d, two unpaired e electrons, first estimate from unsplit d weight: {exchange:.2f} eV")
for name, g in zip(("majority", "minority"), spin_levels):
    print(f"  {name} spin, levels in window (eV x multiplicity): "
          + (", ".join(f"{x-EV:.3f} x {m}" for x, m in g) or "none"))
print(f"charging shift of e level per electron, no readjustment: {U_D*w_e**2:.2f} eV")
print(f"spin-orbit splitting of t2, first order: {1e3*so_split:.1f} meV")
print(f"largest level shift, neighbours 2 % farther: {1e3*relax:.1f} meV")
print(f"largest level shift, -0.2 eV on four nearest atoms: {1e3*central:.1f} meV")
edge = min(min(x - EV, EC - x) for x in (E_e, E_t))
print(f"smallest distance of a level from a band edge: {edge:.3f} eV")
print("every check passed")
```

Printed output:

```
Energies below are measured from the valence band edge
lattice constant 0.543 nm, bond 0.235 nm, second neighbour 0.272 nm
host on-site s, p, s*: -4.2, 1.72, 6.69 eV (absolute model scale)
host ss, sp, s*p, pp sigma, pp pi: -2.08, 2.48, 2.33, 2.72, -0.72 eV
d coupling sd, pd sigma, pd pi at bond length: -0.9, -0.8, 0.4 eV
d coupling factor at second neighbours: 0.604
valence edge on model scale: 0.0133 eV; gap: 1.1537 eV
search window: 0.010 to 1.1437 eV
d energy eps_d: 0.3 eV; reference e_ref: -5.0 eV
rank of V: 10 in a space of 55 orbitals
negative eigenvalues of M at lower, upper end: 10, 5
levels counted with multiplicity: 5
eigenvalues of M at 0.010 eV (1/eV): -3.078 -3.078 -2.661 -2.661 -2.661 -0.027 -0.027 -0.024 -0.024 -0.024
eigenvalues of M at 0.577 eV (1/eV): -2.999 -2.999 -2.540 -2.540 -2.540 -0.003 -0.003 0.004 0.004 0.004
eigenvalues of M at 1.144 eV (1/eV): -2.906 -2.906 -2.359 -2.359 -2.359 0.018 0.018 0.034 0.034 0.034
e doublet: 0.6687 eV, d weight 0.808
t2 triplet: 0.4799 eV, d weight 0.723
determinant sign changes on 241 points, step 4.72 meV: 1
change of levels when e_ref moves to +9 eV: 1.1e-13 eV
direct diagonalization: 128 atoms, 645 orbitals, 7 cases, 34 levels
ranks of V in these cases: 10 to 30
largest level difference: 5.2e-13 eV; d weight difference: 4.4e-06
tetragonal field 1.0 meV, bracket width 10.0 meV
  determinant signs at ends: -1, -1; inertia count: 2
  splitting found 0.8085 meV, weight times field 0.8085 meV
mesh 8^3, defect spacing 3.07 nm: e 0.66882 eV, t2 0.48044 eV
mesh 12^3, defect spacing 4.61 nm: e 0.66872 eV, t2 0.47993 eV
mesh 16^3, defect spacing 6.14 nm: e 0.66872 eV, t2 0.47989 eV
mesh 20^3, defect spacing 7.68 nm: e 0.66872 eV, t2 0.47988 eV
largest shift from mesh 16 to 20: 0.0047 meV
rough inputs: exchange 0.8, Coulomb 3.0, spin-orbit 0.05, gap narrowing to 300 K 0.05 eV
exchange splitting of eps_d, two unpaired e electrons, first estimate from unsplit d weight: 1.29 eV
  majority spin, levels in window (eV x multiplicity): 0.041 x 3, 0.156 x 2
  minority spin, levels in window (eV x multiplicity): 0.924 x 3, 1.142 x 2
charging shift of e level per electron, no readjustment: 1.96 eV
spin-orbit splitting of t2, first order: 54.2 meV
largest level shift, neighbours 2 % farther: 39.6 meV
largest level shift, -0.2 eV on four nearest atoms: 21.0 meV
smallest distance of a level from a band edge: 0.480 eV
every check passed
```
